Why LiF, NaI and KBr differ in adiabaticity at their ionic-covalent crossing

**Question.** An alkali halide molecule is ionic near its equilibrium distance, yet its lowest dissociation limit is a pair of neutral atoms. As the nuclei separate, an electron must jump back from the halide to the alkali if the molecule is to stay in its ground state. Why does this jump happen readily in some alkali halides and hardly at all in others, and how do LiF, NaI and KBr compare?

**Answer.**

The electron has a limited time to jump. The ionic and covalent energies agree near one distance, and the nuclei run through that region at a finite speed. The outcome depends on where the region lies, how strongly the electron is coupled across that distance, and how long the passage lasts.

Hartree atomic units are used unless another unit is named. IP is the ionization energy of the alkali atom M, EA the electron affinity of the halogen atom X, and R the internuclear distance. Rotation is left out.

**Where the curves cross**

Take the separated neutral atoms as the zero of energy. Making the ion pair costs IP, returns EA, and gains the Coulomb attraction:

E_cov = 0
E_ion = IP − EA − 1/R

Polarization and short-range forces are neglected. Setting E_ion = 0 gives

R_x = 1/(IP − EA)

In other units this is 14.4 eV Å/(IP − EA). The slope of E_ion − E_cov at the crossing is 1/R_x², so a distant crossing is also a shallow one.

**How the alkali orbital decays**

The alkali valence electron is an s electron. Write its orbital as φ_M = u(r)/(r√(4π)). Outside the small core it feels −1/r, so

u″ = 2(IP − 1/r) u = p² u,  p(r) = √(2(IP − 1/r))

For slowly varying p the decaying solution is u ∝ p^(−1/2) exp(−∫p dr), hence −u′/u = p + p′/(2p). Differentiating p² gives p′ = 1/(r²p). At the crossing IP − 1/R_x = EA, so p = √(2EA), which we call γ, and

−u′/u ≈ γ + 1/(2R_x²γ²)

This is the local exponential decay of the alkali tail u. The coupling derived below is proportional to d(u/R)/dR and decays somewhat faster, by roughly 1/R_x. At the crossing the Coulomb attraction of M⁺ has lowered the electron's effective binding from IP to EA, so the affinity sets the local decay constant.

The magnitude of the tail also matters. With ν = 1/√(2IP), the decaying solution is the Whittaker function W_{ν,1/2}(2r/ν). We continue it to r = 0, treating the core as a point, and divide by √N, where N = ∫W² dr. To find N, differentiate the radial equation with respect to the energy E = −1/(2ν²) and combine it with the original:

(W ∂_E W′ − W′ ∂_E W)′ = −2W²

Integration from 0 to ∞ gives N = ½W(0)² ∂_E L, where L = W′/W near the origin. The small-r form of the Whittaker function gives W(0) = 1/Γ(1−ν) and

L = −1/ν − 2[ln(2r/ν) + ψ(1−ν) + 2γ_E]

where ψ is the digamma function and γ_E Euler's constant. Since dE = dν/ν³,

N = ½ν³W(0)² [1/ν² + 2/ν + 2ψ′(1−ν)]

The reflection formulas Γ(ν)Γ(1−ν) = π/sin πν and ψ′(ν) + ψ′(1−ν) = π²/sin²πν turn this into

N = ν³Γ(ν)² {1 + (sin²πν/π²)[1/ν + 1/(2ν²) − ψ′(ν)]}

For hydrogen, ν = 1 and N = 1, as it should be.

**What the halide contributes**

The electron of X⁻ that points along the axis occupies a pσ orbital. We bind it in a square well V_A of radius a. Outside the well its radial function obeys u_A″ = (γ² + 2/r²)u_A, so

u_A = B t(r),  t(r) = e^(−γr)[1 + 1/(γr)]

Inside, u_A is proportional to s(r) = sin(kr)/(kr) − cos(kr), with k fixed by s′/s = t′/t at r = a. Normalization then gives B:

1/B² = [t(a)/s(a)]² ∫₀ᵃ s² dr + e^(−2γa)[1/(2γ) + 1/(γ²a)]

The last term is ∫t² dr outside the well. A larger halide has a larger B, because more of its electron cloud lies far out.

**The coupling**

The one-electron Hamiltonian is T − 1/r_M + V_A, with r_M measured from M. Since φ_M is the alkali eigenstate of energy −IP, acting with the Hamiltonian plus IP leaves V_A φ_M. To leading order in the small overlap, half the splitting of the two degenerate states is therefore |h|, with

h = ∫ φ_A V_A φ_M d³r

The halide equation gives V_A φ_A = ½(∇² − γ²)φ_A. Across the small well 1/r_M is nearly 1/R_x, so φ_M obeys ∇²φ_M = 2(IP − 1/R_x)φ_M = γ²φ_M. Subtracting the two γ² terms leaves a difference of Laplacians, and Green's theorem makes it a surface integral:

h = ½ ∮ (φ_M ∇φ_A − φ_A ∇φ_M)·dS

Outside the well both functions obey the same equation as long as 1/r_M stays close to 1/R_x, and to that approximation the result does not depend on the radius of the sphere. The direct volume integral for h lies 0.5% (LiF) and 2% (NaI) below the formula obtained this way. We may therefore continue the outer form of φ_A to small r and evaluate the integral there. Only the cos θ part of φ_M contributes:

φ_M → G r cos θ,  φ_A → (B/γ)√(3/(4π)) cos θ/r²

Here r is measured from X and G is the axial derivative of φ_M at X. The angular integral of cos²θ is 4π/3, and the radial derivatives give −2 − 1 = −3. Thus

|h| = ½(4π/3)(3)|G|(B/γ)√(3/(4π)) = √(3π)(B/γ)|G|

Inserting φ_M = u/(r√(4π)) gives

|h| = (√3/2)(B/γ)|d(u/R)/dR|

There are two electrons in the pσ orbital of X⁻. The singlet covalent state is (|σ s̄⟩ + |s σ̄⟩)/√2, where s is the alkali orbital and the bar marks spin down. Each term couples to |σσ̄⟩ with strength h when the orbitals are frozen, so the total coupling is

H = 2h/√2 = √2 h

taken as positive. In a separate two-centre model with a soft Coulomb centre and a smooth well, the minimum gap found on a grid of spacing 0.2 bohr lies 1.4% below the one-electron formula. This difference includes the discretization error of the grid.

**From coupling to the Massey parameter**

At the crossing the two adiabatic energies are separated by 2H. The diabatic energies differ by less than 2H within a distance 2HR_x² on either side. At radial speed v this distance takes a time 2HR_x²/v. The Massey parameter is the gap multiplied by this time:

ξ = 4H²R_x²/v

When ξ is large, the electron has time to adjust and the molecule leaves as neutral atoms. When ξ is small, the ionic character survives the passage. Free ions emerge only if the kinetic energy at the crossing exceeds IP − EA; otherwise the ion pair turns back and crosses again.

For the probability, let d = 1/R_x − 1/R be the diabatic energy difference and Ω = √(d² + 4H²) the adiabatic gap. The two adiabatic energies are branches of one square root and exchange where Ω = 0, at a complex distance R_c. Follow the ground-state amplitude, with its phase factor exp(−i∫E dt), around this point through the half-plane in which it decreases. It starts on the lower energy and returns on the upper one, so its modulus acquires exp(−|Im∫Ω dt|). Squaring, with dt = dR/v, gives

P_dia = exp[−(2/v)|Im ∫ Ω dR|], from R_x to R_c

First take H constant and d = x/R_x², with x = R − R_x. Then R_c lies at x = ix₀, where x₀ = 2HR_x², and

∫ Ω dR = i·2H x₀ ∫₀¹ √(1 − q²) dq = iπH²R_x²

P_dia = exp(−2πH²R_x²/v) = exp(−πξ/2)

This is the Landau–Zener formula. In this linear model the path can be taken so far out that the motion along it is adiabatic at any speed.

The real coupling changes during the passage. We model it by H(R) = H exp(−γx). This keeps only the leading decay constant: the coupling formula falls faster by roughly 1/R_x, so the model somewhat understates the correction. We define f as the ratio of the actual |Im∫Ω dR| to πH²R_x², so that

P_dia = exp(−πξf/2)

To see why f differs from 1, put ε = γx₀, η = x₀/R_x and s = dR_x²/x₀. Then x/x₀ = s/(1 − ηs), and to second order

Ω/(2H) = √[s² + 1 − 2εs + (2ε² − 2εη)s²]
dR/x₀ = (1 + 2ηs + 3η²s²) ds

Completing the square shifts the centre to s = ε. The constant under the root becomes 1 − ε², and the coefficient of the square becomes 1 + 2ε² − 2εη. The integral of the root scales as the constant divided by the square root of the coefficient, which gives 1 − 2ε² + εη. The part of the measure linear in s − ε adds only a real term and drops out. The measure contributes 2εη from the shifted centre and −¾η² from the mean of s², which is −¼ along the imaginary path. Together,

f ≈ 1 − 2ε² + 3εη − ¾η²

The term −2ε² comes from the exponential variation of H and is the largest here. For varying coupling the phase integral is an approximation, so it was checked against direct time propagation of the same model at constant speed. The propagated and phase-integral probabilities are 0.6080 and 0.6081 for LiF, 0.0068 and 0.0068 for NaI, and 0.1902 and 0.1896 for NaI at triple speed. This tests the phase integral, not the assumed form of H(R).

**The three molecules**

The inputs are rough two-figure values of IP and EA. The well radii are chosen model parameters: 2.0 bohr for F, 3.5 for I and 3.0 for Br. Reduced masses follow from the mass numbers 7 and 19, 23 and 127, 39 and 79. Each molecule has a kinetic energy of 0.5 eV at the crossing.

For LiF the gap IP − EA is 5.4 − 3.4 = 2.0 eV, and for NaI it is 5.1 − 3.1 = 2.0 eV. Both cross at 14.4/2.0 = 7.2 Å, or 13.6 bohr. For KBr the gap is 4.3 − 3.4 = 0.9 eV, so R_x = 16.0 Å, or 30.2 bohr.

The coupling formula and v = √(2E/μ), with kinetic energy E and reduced mass μ, then give:

LiF: H = 9.43×10⁻⁴, v = 1.985×10⁻³
NaI: H = 2.32×10⁻³, v = 1.017×10⁻³
KBr: H = 6.69×10⁻⁷, v = 8.79×10⁻⁴

The extra digits serve only the arithmetic; the model is far less accurate. In electronvolts the couplings are about 0.026, 0.063 and 1.8×10⁻⁵. The Massey parameters follow:

LiF: ξ = 4(9.43×10⁻⁴)²(13.61)²/(1.985×10⁻³) ≈ 0.33
NaI: ξ = 4(2.32×10⁻³)²(13.61)²/(1.017×10⁻³) ≈ 3.9
KBr: ξ = 4(6.69×10⁻⁷)²(30.24)²/(8.79×10⁻⁴) ≈ 1.9×10⁻⁶

With f = 0.96 for LiF and 0.81 for NaI, the probability of staying ionic in one outward passage is about 0.61 for LiF and 0.007 for NaI. The ion-pair limit lies IP − EA (2.0, 2.0 and 0.9 eV) above the crossing, more than the 0.5 eV available, so a molecule that stays ionic does not dissociate but turns back and crosses again. For KBr, f is 1 to four decimals and the probability of changing to neutral atoms in one passage is only about 3×10⁻⁶. At this energy NaI is nearly adiabatic, LiF is intermediate, and KBr is almost fully diabatic.

The correction matters for NaI, where the constant-coupling formula gives 0.002 instead of 0.007. It also depends on the assumed H(R): a somewhat faster decay, as in the coupling formula itself, would lower f further and raise the diabatic probability. The second-order expansion predicts 1 − f ≈ 0.05 for LiF, close to the integral's 0.04. For NaI it predicts 0.26 against 0.19, so the full integral is needed there.

**What causes the order**

KBr is set apart by distance. In a family with EA fixed at 3.1 eV and gaps from 2.0 to 1.0 eV, H falls by a factor e^(−0.44) per bohr of R_x. Carrying this rate over the 16.6 bohr between the NaI and KBr crossings gives a factor e^(−7.3) ≈ 7×10⁻⁴. Applied to NaI, it predicts H ≈ 1.6×10⁻⁶, the right order of magnitude for KBr. The factor R_x² in ξ grows only about fivefold and cannot compensate for the loss in H².

With the rounded inputs, distance cannot separate LiF from NaI, because their gaps are equal. This equality comes from the rounding. The measured gaps are about 1.99 and 2.08 eV, so NaI crosses about 0.6 bohr further in. That adds a factor of 1.5 to 1.7 to its ξ and raises the ratio found below to about 19. We continue with the rounded values. The ratio of their Massey parameters is 3.92/0.332 ≈ 11.8, and it can be divided by changing one thing at a time. Giving F the well radius of I raises ξ of LiF from 0.33 to 1.39, a factor of 4.2. The lower IP and EA of NaI, at the same gap, add a factor of (0.0631/0.0526)² ≈ 1.44. The heavier nuclei move more slowly at equal energy and add √(19.47/5.115) ≈ 1.95. The product is 11.8. In this model the larger halide matters most, followed by the mass.

**How far the numbers can be trusted**

Small errors in IP − EA move the crossing and are then amplified by the exponential. Varying each IP and EA by ±0.05 eV, with the radii fixed, gives ξ from 0.18 to 0.58 for LiF, 2.2 to 6.7 for NaI, and 5×10⁻⁸ to 3×10⁻⁵ for KBr. The order survives, but the individual values are estimates. The measured KBr gap of about 0.98 eV puts its ξ near 2×10⁻⁵, in the upper part of this range. The chosen well radii add a further uncertainty, as the factor of 4.2 shows. Radii fitted instead to the Hartree–Fock mean square radius of the valence p orbital (1.1, 3.0 and 2.5 bohr for F, I and Br) give ξ ≈ 0.11, 2.5 and 1.2×10⁻⁶ and a size factor near 8, with the same order. The neglected polarization of the anion matters mainly for NaI. A polarizability near 60 bohr³ for I⁻ moves the crossing out by about 0.15 bohr and lowers ξ by about 17%.

Spin–orbit coupling in the halogen atom has been ignored. If its j = 3/2 level is resolved as a separate channel, the state with projection 1/2 is √(2/3)|pσ↑⟩ + √(1/3)|pπ↓⟩. Only the pσ part couples, so this channel carries two thirds of H² and of ξ. For NaI, ξ becomes 2.6 and the diabatic probability rises to about 0.03. The fine-structure splitting of iodine, roughly 0.9 eV, is much larger than 2H, so this resolved case is the one that applies to NaI, and 0.03 is the better estimate within the model. The bromine splitting, about 0.46 eV, is also resolved, so the KBr probability of changing to neutral atoms drops to about 2×10⁻⁶. The fluorine splitting, about 0.05 eV, is comparable with 2H and both levels are crossed in one passage. Including both changes the LiF probability only from 0.61 to about 0.63.

Adiabaticity also depends on energy, since ξ ∝ 1/√E for a given molecule. Formally, ξ = 1 is reached at about 0.055 eV for LiF and 7.7 eV for NaI, or 3.4 eV for NaI with the two-thirds share. The LiF value is comparable with its gap 2H ≈ 0.051 eV, so the speed changes noticeably during the passage. Using the local momenta in the phase integral lowers the diabatic probability there from 0.22 to 0.21. For KBr the formal energy is of order 10⁻¹² eV, far outside the range of a classical passage at constant speed.

Numbers as computed

```
Coulomb constant: 14.3996 eV angstrom
Kinetic energy at crossing: 0.5 eV
LiF: rough IP 5.4 eV, rough EA 3.4 eV, well radius 2.0 bohr
  mass numbers 7, 19; reduced mass 5.115 u
  R_x 13.606 bohr = 7.20 angstrom
  gamma 0.4999, -u'/u at R_x 0.5090 1/bohr
  tail amplitude B 0.983 bohr^-1/2
  H 9.427e-04 hartree = 2.565e-02 eV
  speed 1.985e-03 a.u.; Massey xi 3.315e-01
  zone length 2*H*R_x^2 3.490e-01 bohr; correction f 0.9554
  P diabatic 0.6081; P adiabatic 3.919e-01
  xi range from input rounding 1.76e-01 to 5.84e-01
  xi with j=3/2 share 2.210e-01; P diabatic 0.7142
  kinetic energy for xi=1: 5.494e-02 eV
NaI: rough IP 5.1 eV, rough EA 3.1 eV, well radius 3.5 bohr
  mass numbers 23, 127; reduced mass 19.473 u
  R_x 13.606 bohr = 7.20 angstrom
  gamma 0.4773, -u'/u at R_x 0.4873 1/bohr
  tail amplitude B 1.835 bohr^-1/2
  H 2.320e-03 hartree = 6.313e-02 eV
  speed 1.017e-03 a.u.; Massey xi 3.916e+00
  zone length 2*H*R_x^2 8.589e-01 bohr; correction f 0.8109
  P diabatic 0.0068; P adiabatic 9.932e-01
  xi range from input rounding 2.16e+00 to 6.65e+00
  xi with j=3/2 share 2.611e+00; P diabatic 0.0292
  kinetic energy for xi=1: 7.669e+00 eV
KBr: rough IP 4.3 eV, rough EA 3.4 eV, well radius 3.0 bohr
  mass numbers 39, 79; reduced mass 26.110 u
  R_x 30.235 bohr = 16.00 angstrom
  gamma 0.4999, -u'/u at R_x 0.5019 1/bohr
  tail amplitude B 1.606 bohr^-1/2
  H 6.690e-07 hartree = 1.820e-05 eV
  speed 8.787e-04 a.u.; Massey xi 1.863e-06
  zone length 2*H*R_x^2 1.223e-03 bohr; correction f 1.0000
  P diabatic 1.0000; P adiabatic 2.926e-06
  xi range from input rounding 5.31e-08 to 3.07e-05
  xi with j=3/2 share 1.242e-06; P diabatic 1.0000
  kinetic energy for xi=1: 1.735e-12 eV
LiF with well radius 3.5 bohr: H 0.0526 eV, xi 1.394
Mass factor in xi, NaI over LiF: 1.951
Family EA=3.1 eV, gaps 2.0, 1.5, 1.0 eV: decay 0.438, 0.441 1/bohr
Screened core / point core tail at 10 bohr: 1.0045
Coupling integral / formula: LiF 0.9949, NaI 0.9819
Two-centre test at 14.0 bohr: (IP-EA)*R 1.0113
  minimum gap: grid 3.586e-04, formula 3.638e-04 hartree
Pair factor 1.41421; j=3/2 share 0.66667
Loss 1-f at weak coupling: integral 2.983e-03, second order 2.997e-03
Passage LiF, speed x1: propagated P 0.6080, corrected 0.6081, Landau-Zener 0.5941
Passage NaI, speed x1: propagated P 0.0068, corrected 0.0068, Landau-Zener 0.0021
Passage NaI, speed x3: propagated P 0.1902, corrected 0.1896, Landau-Zener 0.1287
```
